SELF-HEATING AND NEGATIVE OUTPUT CONDUCTANCE IN A THIN-FILM SOI MOSFET

QUESTION

An n-channel MOSFET is made in a thin silicon film on a buried oxide (BOX). Its dissipated power warms the channel, and the temperature acts back on the drain current.

(a) Derive the output conductance and the transconductance with this feedback.
(b) For a current proportional to T^(−k), find when the output conductance is negative.
(c) Find the small-signal output conductance as a function of frequency.
(d) Show how its step between low and high frequency yields the thermal resistance.
(e) Derive the thermal resistance of a film that loses heat through the BOX.
(f) Evaluate the results for an ultra-thin body and BOX (UTBB) model device with a film of 7 nm, a BOX of 25 nm and a drain current of 1 mA/µm at 1 V.

PREMISES AND CONVENTIONS

P1. The source is the voltage reference. V_G is the gate voltage, V > 0 the drain voltage and I > 0 the current into the drain. The back-gate voltage is fixed.

P2. One temperature T describes the channel. The current follows the voltages and this temperature without delay:
I = f(V_G, V, T), with f continuously differentiable.
Displacement currents are left out of I.

P3. The gate carries no conduction current, so the dissipated power is P = I V.

P4. In the steady state T = T_0 + R_th P. The ambient temperature T_0 and the thermal resistance R_th > 0 do not depend on bias, and R_th does not depend on temperature.

Three partial derivatives of f are needed, all taken at the operating point, hence at the raised temperature T:
g_m0 = ∂f/∂V_G at fixed V and T,
g_d0 = ∂f/∂V at fixed V_G and T,
a = ∂f/∂T at fixed V_G and V.
The first two are the isothermal conductances. The symbols g_m and g_d without a zero denote the steady-state derivatives dI/dV_G and dI/dV, in which T is free to follow the power.

SOLUTION (a): STEADY-STATE CONDUCTANCES

Inserting P3 and P4 in P2 gives an implicit equation for the current:
I − f(V_G, V, T_0 + R_th I V) = 0.

The derivative of its left side with respect to I, at fixed voltages, is
D = 1 − a R_th V.

If D ≠ 0, the implicit function theorem makes I a differentiable function of V_G and V near the operating point. The differentials may then be written as
dI = g_m0 dV_G + g_d0 dV + a dT,
dT = R_th (V dI + I dV).

The second line is the product rule applied to P = I V at constant T_0. Substitution in the first line gives
dI = g_m0 dV_G + g_d0 dV + a R_th V dI + a R_th I dV.

Collecting the terms with dI on the left gives
(1 − a R_th V) dI = g_m0 dV_G + (g_d0 + a R_th I) dV.

Setting dV_G = 0 yields the output conductance, and setting dV = 0 yields the transconductance:

g_d = (g_d0 + a R_th I) / (1 − a R_th V),   (1)
g_m = g_m0 / (1 − a R_th V).   (2)

The two results differ in structure. A change of V alters the power directly, by I dV, even at fixed current. This is the source of the extra term a R_th I in (1). A change of V_G alters the power through the current alone, so (2) has no such term.

If a < 0, then D > 1. The transconductance keeps its sign and is reduced in magnitude. The numerator of (1), in contrast, can change sign.

SOLUTION (b): CONDITION FOR NEGATIVE OUTPUT CONDUCTANCE

Let the temperature dependence be a power law with a constant exponent k > 0:
f = F(V_G, V) (T/T_r)^(−k), with F > 0 and a fixed reference temperature T_r.

Differentiation with respect to T gives
a = −k I/T.

Define the dimensionless feedback strength
q = −a R_th V = k R_th I V/T.

Because R_th I V = T − T_0, this is also
q = k (T − T_0)/T.   (3)

With these expressions, (1) and (2) become
g_d = (g_d0 − k R_th I²/T) / (1 + q),   (4)
g_m = g_m0 / (1 + q).

Since T > T_0, q is positive, and so is the denominator of (4). The sign of g_d is therefore the sign of its numerator:

g_d < 0 if and only if g_d0 < k R_th I²/T.   (5)

Here T is the operating temperature, and g_d0 belongs to that same temperature.

A dimensionless form shows what the condition demands. Let
s = g_d0 V/I.
For the power law, s = (V/F) ∂F/∂V, in which the temperature factor has cancelled. Multiplying (4) by V/I, and using k R_th I V/T = q, gives
g_d V/I = (s − q)/(1 + q).   (6)

Thus g_d < 0 means q > s. By (3), with T_0 > 0, q stays below k. Two consequences follow.

First, if s ≥ k, then s > q and g_d > 0, whatever the thermal resistance.

Second, if 0 < s < k, write ΔT = T − T_0. The condition q > s reads
k ΔT > s (T_0 + ΔT),
or (k − s) ΔT > s T_0. Division by the positive factor k − s gives the temperature rise beyond which the output conductance is negative:

ΔT > s T_0/(k − s).   (7)

Check with a solvable case. For k = 1 write f = B/T, where B depends on V_G and V. The implicit equation becomes a quadratic one:
R_th V I² + T_0 I − B = 0.

Its derivative with respect to V at fixed V_G is
R_th I² + (2 R_th V I + T_0) g_d = ∂B/∂V.

Since T_0 + R_th V I = T, the bracket equals T + R_th V I. Solving for g_d and dividing numerator and denominator by T gives
g_d = [(∂B/∂V)/T − R_th I²/T] / (1 + R_th V I/T).

The first term in the numerator is g_d0, so this agrees with (4) for k = 1.

SOLUTION (c): FREQUENCY DEPENDENCE

One further premise is needed for time-dependent heating.

P5. The heated region has one constant heat capacity C_th, and its energy balance is
C_th dT/dt = I V − (T − T_0)/R_th.

In the steady state this returns P4. Multiply it by R_th and define τ = R_th C_th.

Now keep V_G fixed and add small changes v, i and ϑ to V, I and T. The power is
(I + i)(V + v) = I V + V i + I v + i v.
To first order the product i v is dropped. After the steady-state balance has been subtracted, the linear equations are
τ dϑ/dt + ϑ = R_th (V i + I v),
i = g_d0 v + a ϑ.

For changes proportional to exp(jωt), the time derivative becomes a factor jω. Hence
ϑ = Z (V i + I v), with Z = R_th/(1 + jωτ).

So Z takes the place of R_th. Inserting ϑ in the equation for i gives
i = g_d0 v + a Z V i + a Z I v,
and the complex output conductance y = i/v is

y = (g_d0 + a Z I) / (1 − a Z V).   (8)

To separate the frequency dependence, subtract g_d0:
y − g_d0 = [g_d0 + a Z I − g_d0 + a Z V g_d0] / (1 − a Z V)
= a Z (I + V g_d0) / (1 − a Z V).

Multiplying numerator and denominator by 1 + jωτ replaces a Z by a R_th in the numerator. The denominator becomes 1 + jωτ − a R_th V = D + jωτ:
y − g_d0 = a R_th (I + V g_d0) / (D + jωτ).

Define the conductance step
Δ = −a R_th (I + V g_d0)/D.   (9)

Then
y = g_d0 − Δ / (1 + jωτ/D).   (10)

At ω = 0 this gives y = g_d0 − Δ. Equation (8) with Z = R_th shows that the same value is g_d of (1). For ω → ∞ the fraction in (10) tends to zero and y → g_d0. The step is therefore
Δ = g_d0 − g_d.

At low frequency the channel temperature follows the power. At high frequency the temperature change vanishes and the isothermal conductance remains.

For D > 0, the real part of (10) is
Re y = g_d0 − Δ / [1 + (ωτ/D)²].   (11)

Half of the step has been passed at ω = D/τ, that is, at the frequency
f_c = D/(2πτ).   (12)

If g_d < 0 < g_d0, the real part passes through zero where 1 + (ωτ/D)² = Δ/g_d0. With Δ = g_d0 − g_d this gives (ωτ/D)² = −g_d/g_d0, so the sign changes at
f_z = f_c √(−g_d/g_d0).   (13)

The response in time shows the same two conductances. Eliminating i from the linear equations gives
τ dϑ/dt + D ϑ = R_th (I + V g_d0) v.

For D > 0, a sudden voltage change v at t = 0 leads to
ϑ = [R_th (I + V g_d0) v/D] [1 − exp(−D t/τ)].
With i = g_d0 v + a ϑ, the current change starts at g_d0 v and relaxes to g_d v with the time constant τ/D. For a < 0 the feedback makes this time shorter than τ. The condition D > 0 also ensures that a temperature disturbance at constant voltages decays.

SOLUTION (d): THERMAL RESISTANCE FROM THE STEP

Equation (9) contains the product a R_th. The step therefore determines R_th once the temperature sensitivity of the current is known.

Suppose first that the isothermal derivative a is known. Multiply (9) by D = 1 − a R_th V:
Δ − a R_th V Δ = −a R_th (I + V g_d0).

Moving the second term to the right gives
Δ = −a R_th (I + V g_d0 − V Δ).

Since g_d0 − Δ = g_d, the bracket is I + V g_d. Hence, if a ≠ 0 and the bracket is not zero,

R_th = (g_d0 − g_d) / [−a (I + V g_d)].   (14)

The derivative a can also be replaced by a quantity from steady-state measurements. Change the ambient temperature by dT_0 at fixed V_G and V. Then
dI = a dT and dT = dT_0 + R_th V dI.

Elimination of dT gives the ambient sensitivity
b = dI/dT_0 = a / (1 − a R_th V) = a/D.   (15)

Equation (9) then reads Δ = −b R_th (I + V g_d0), so that, for b ≠ 0 and I + V g_d0 ≠ 0,

R_th = (g_d0 − g_d) / [−b (I + V g_d0)].   (16)

Every quantity on the right follows from terminal currents and voltages at known ambient temperatures. The low-frequency limit of Re y gives g_d, its high-frequency limit gives g_d0, and steady-state currents at two nearby ambient temperatures give b. The operating point supplies I and V.

The pairing of symbols matters: the isothermal sensitivity a goes with the low-frequency conductance in (14), and the ambient sensitivity b goes with the high-frequency conductance in (16).

The single time constant is not needed for (14) or (16). In (8) the frequency enters through Z alone. Any linear thermal response with Z = R_th at ω = 0 and Z → 0 at high frequency gives the same two limits, and hence the same step.

SOLUTION (e): THERMAL RESISTANCE OF THE FILM ON THE BOX

The following heat-flow model supplies R_th. The silicon film has thickness t_si and thermal conductivity κ_f. The BOX has thickness t_box and conductivity κ_b, and its lower face is held at T_0. The channel has length L and the uniform temperature T, and all the heat is released in it. On either side the same film continues without end. The temperature is uniform across the film thickness, heat crosses the BOX vertically, and no heat leaves through the top or the contacts. Both conductivities are constant.

All flows are taken per unit device width. Let x be the distance from the channel edge and ϑ(x) the excess temperature of the film over T_0. In a slice of length dx, the net heat arriving along the film equals the heat lost through the BOX:
κ_f t_si d²ϑ/dx² = (κ_b/t_box) ϑ.

With the decay length
λ = √(κ_f t_si t_box/κ_b),   (17)
the solution that remains finite at large x and equals ΔT at the channel edge is
ϑ = ΔT exp(−x/λ).

The heat entering one side region at x = 0 is
−κ_f t_si dϑ/dx = κ_f t_si ΔT/λ = κ_b λ ΔT/t_box.
The last step uses κ_f t_si = κ_b λ²/t_box from (17).

Each side region thus acts like an additional length λ of BOX at the full channel temperature. The BOX below the channel itself carries κ_b L ΔT/t_box. Adding this flow and the two side flows gives
P/W = (κ_b/t_box)(L + 2λ) ΔT,
where W is the device width. The width-normalised thermal resistance is

R_th W = t_box / [κ_b (L + 2λ)].   (18)

SOLUTION (f): NUMERICAL ILLUSTRATION

The stated current of 1 mA/µm at 1 V is taken as the steady-state current of the heated device. The ambient temperature is 300 K. The remaining inputs are assumed parameters of the model device:

channel length L = 30 nm,
film conductivity κ_f = 20 W/(m K),
BOX conductivity κ_b = 1.4 W/(m K),
temperature exponent k = 0.8,
isothermal output conductance g_d0 = 0.1 mA/(V µm) at the operating temperature,
thermal time constant τ = 0.5 ns.

Currents, conductances, a and b are now understood per unit width, and R_th is replaced by R_th W. The width cancels in the product a R_th, so the formulas keep their form. For the frequency response, the single time constant of P5 is used as a lumped description of the heated film and the BOX below it.

Step 1, thermal resistance. Equation (17) gives λ = 50.0 nm, and (18) gives
R_th W = 137 K µm/mW.

Step 2, temperature. The power is I V = 1.00 mW/µm. The temperature rise is 137 K, and the channel temperature is
T = 437 K.

Step 3, feedback strength. Equation (3) gives q = 0.251, so D = 1 + q = 1.25. The transconductance is reduced to g_m/g_m0 = 0.799.

Step 4, sign of the output conductance. The thermal term in (5) is
k R_th I²/T = 0.251 mA/(V µm).
It exceeds g_d0 = 0.1 mA/(V µm), so g_d is negative. Equation (4) gives
g_d = −0.121 mA/(V µm).

As a second view, s = 0.100, and (7) places the change of sign at a temperature rise of 42.9 K. The rise found in step 2 is larger.

Step 5, frequency response. The step is
Δ = g_d0 − g_d = 0.221 mA/(V µm).
Half of it has been passed at f_c = 398 MHz by (12). The real part of y changes from negative to positive at f_z = 438 MHz by (13).

Step 6, recovery of the thermal resistance. The ambient sensitivity from (15) is b = −1.46 µA/(µm K). Inserting b, the step and the high-frequency conductance in (16) returns
R_th W = 137 K µm/mW,
in agreement with step 1.

FINAL ANSWER

With a = ∂I/∂T at fixed voltages,
g_d = (g_d0 + a R_th I)/(1 − a R_th V) and g_m = g_m0/(1 − a R_th V).
For I proportional to T^(−k), g_d is negative if and only if g_d0 < k R_th I²/T. The rise of the output conductance from g_d at low frequency to g_d0 at high frequency, combined with the temperature sensitivity of the current, determines R_th. For the model UTBB device, the output conductance is −0.121 mA/(V µm) at low frequency and 0.1 mA/(V µm) at high frequency.